# Steady circular polarisation of band-edge luminescence in bulk GaAs: verification in Python

```python
"""Optical orientation in bulk GaAs.
Result under test: Pc = (1/4)/(1 + tau/tau_s), hence 12.5 % for tau_s = tau.
Pc: circular polarisation of luminescence about the fixed pump axis z;
tau: total electron lifetime; tau_s: decay time of net electron spin.
rho = (N_up-N_down)/(N_up+N_down). Holes are unpolarised in the ideal model.
Valence basis: p orbitals (X,Y,Z) times spin (up,down). Energies are in eV.
Material parameters are rough typical values for p-type GaAs at 77 K.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.integrate import quad_vec

# Inputs
gap, split_off, photon = 1.51, 0.34, 1.53
temperature = 77.0
mass_c = 0.067
gamma1, gamma2, gamma3 = 7.0, 2.1, 2.9
tau, tau_s = 1.0, 1.0                       # ns
hole_density, electron_density = 1e17, 1e15   # cm^-3
hole_spin_time = 1e-3                       # ns
cooling_time = 5e-3                         # ns
g_abs, stray_field = 0.44, 5e-5             # dimensionless, T
aperture, index = 0.5, 3.6
radiative_yield, reabsorbed_share = 0.15, 0.5

# Angular momentum and valence projectors
I2 = np.eye(2)
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L = np.zeros((3, 3, 3), complex)
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[i, j, k], L[i, k, j] = -1j, 1j
L_sigma = sum(np.kron(L[i], sigma[i]) for i in range(3))
spin_orbit_unit = (L_sigma - np.eye(6)) / 3
P32 = (L_sigma + 2*np.eye(6)) / 3
P12 = np.eye(6) - P32
Jz = np.kron(L[2], I2) + np.kron(np.eye(3), sigma[2]) / 2
assert np.allclose(P32 @ P32, P32) and np.isclose(np.trace(P32).real, 4)


def dipole(helicity, theta=0.0):
    """Interband dipole for light travelling at theta from z."""
    e = np.array([np.cos(theta), helicity*1j, -np.sin(theta)]) / np.sqrt(2)
    return np.kron(e.reshape(1, 3), I2)


def electron_matrix(valence, helicity=1, theta=0.0):
    d = dipole(helicity, theta)
    return d @ valence @ d.conj().T


def polarisation(matrix):
    return (np.trace(sigma[2] @ matrix) / np.trace(matrix)).real


def emitted_polarisation(rho, valence=P32, theta=0.0):
    electrons = (I2 + rho*sigma[2]) / 2
    rate = [np.trace(electrons @ electron_matrix(valence, h, theta)).real
            for h in (1, -1)]
    return (rate[0] - rate[1]) / sum(rate)


# Selection rules at the band edge
created = electron_matrix(P32)
strength_ratio = (created[1, 1] / created[0, 0]).real
rho0 = polarisation(created)
assert np.isclose(strength_ratio, 3) and np.isclose(rho0, -0.5)
assert abs(polarisation(electron_matrix(np.eye(6)))) < 1e-12
values, vectors = np.linalg.eigh(Jz + 10*P12)
heavy_vectors = vectors[:, np.isclose(np.abs(values), 1.5)]
heavy_axis = heavy_vectors @ heavy_vectors.conj().T
light_axis = P32 - heavy_axis
rho_heavy_axis = polarisation(electron_matrix(heavy_axis))
rho_light_axis = polarisation(electron_matrix(light_axis))
assert np.isclose(rho_heavy_axis, -1) and np.isclose(rho_light_axis, 1)
for angle in (0.0, 0.4, 1.1):
    assert np.isclose(emitted_polarisation(-0.3, theta=angle),
                      0.15*np.cos(angle))


def valence_average(excess, delta, mesh=24, bands=("heavy", "light")):
    """Sum valence projectors over the surface of fixed photon energy."""
    u, wu = np.polynomial.legendre.leggauss(mesh)
    phi = 2*np.pi*(np.arange(2*mesh) + 0.5)/(2*mesh)
    uu, pp = np.meshgrid(u, phi, indexing="ij")
    radius = np.sqrt(1 - uu**2)
    n = np.stack([radius*np.cos(pp), radius*np.sin(pp), uu], -1).reshape(-1, 3)
    angular_weight = np.repeat(wu, 2*mesh)
    K = -6*gamma3*n[:, :, None]*n[:, None, :]
    for i in range(3):
        K[:, i, i] = -(gamma1 - 2*gamma2) - 6*gamma2*n[:, i]**2
    K6 = np.einsum("nij,ab->niajb", K, I2).reshape(-1, 6, 6)
    total = np.zeros((6, 6), complex)
    for band in bands:
        pair = slice(4, 6) if band == "heavy" else slice(2, 4)
        x = np.full(len(n), excess/25)      # free-electron kinetic energy
        for _ in range(8):
            energy, states = np.linalg.eigh(
                x[:, None, None]*K6 + delta*spin_orbit_unit)
            v = states[:, :, pair]
            slope = 1/mass_c - np.sum(v.conj()*(K6 @ v), axis=(1, 2)).real/2
            mismatch = x/mass_c - energy[:, pair].mean(axis=1) - excess
            x = x - mismatch/slope
        assert np.max(np.abs(mismatch)) < 1e-9 and np.min(x) > 0
        weight = angular_weight*np.sqrt(x)/slope
        projectors = v @ v.conj().transpose(0, 2, 1)
        total += np.einsum("n,nij->ij", weight, projectors)
    return total


# Directional averaging: separate warped bands, then finite split-off mixing
excess = photon - gap
large_split = 1e4
rho_single = {}
for band in ("heavy", "light"):
    W = valence_average(excess, large_split, bands=(band,))
    rho_single[band] = polarisation(electron_matrix(W))
    assert abs(rho_single[band] + 0.5) < 1e-4
W = valence_average(excess, split_off)
a = np.trace(W @ P32).real / 4
b = np.trace(W @ P12).real / 2
assert np.linalg.norm(W - a*P32 - b*P12) / np.linalg.norm(W) < 1e-5
rho_band = polarisation(electron_matrix(W))
mix = b/a
assert np.isclose(rho_band, -0.5*(1-mix)/(1+mix/2), atol=1e-6)
rho_coarse = polarisation(electron_matrix(
    valence_average(excess, split_off, mesh=12)))
mesh_shift = abs(rho_band - rho_coarse)
assert mesh_shift < 1e-4
rho_half = polarisation(electron_matrix(
    valence_average(excess/2, split_off)))
mixing_scaling = (rho_band + 0.5)/(rho_half + 0.5)
assert 3.5 < mixing_scaling < 4.5       # leading square law plus higher terms


# Two-spin kinetics, solved directly and by pulse integration
def kinetic_matrix(lifetime, spin_time):
    flip = 1/(2*spin_time)
    return np.array([[1/lifetime + flip, -flip],
                     [-flip, 1/lifetime + flip]])


source = np.diag(created).real / np.trace(created).real


def kinetic_polarisation(lifetime, spin_time):
    n = np.linalg.solve(kinetic_matrix(lifetime, spin_time), source)
    return (n[0] - n[1]) / n.sum()


for ratio in (0.1, 0.7, 1.0, 10.0):
    direct = emitted_polarisation(kinetic_polarisation(1.0, ratio))
    assert np.isclose(direct, 0.25/(1 + 1/ratio))
rho = kinetic_polarisation(tau, tau_s)
pc = emitted_polarisation(rho)
assert np.isclose(pc, 0.125)
matrix = kinetic_matrix(tau, tau_s)
pulse_sum, _ = quad_vec(lambda t: expm(-matrix*t) @ source, 0, 40*tau)
pc_pulse = emitted_polarisation((pulse_sum[0]-pulse_sum[1])/pulse_sum.sum())
assert np.isclose(pc_pulse, pc, atol=1e-8)
pc_initial = emitted_polarisation(rho0)
late = expm(-matrix*tau) @ source
pc_late = emitted_polarisation((late[0]-late[1])/late.sum())
assert np.isclose(pc_late, 0.25*np.exp(-tau/tau_s))
pc_flip_convention = emitted_polarisation(kinetic_polarisation(tau, tau/2))
assert np.isclose(pc_flip_convention, 1/12)

# Hanle effect from the vector spin balance
spin_lifetime = 1/(1/tau + 1/tau_s)         # ns
mu_b = const.physical_constants["Bohr magneton"][0]
precession_per_tesla = g_abs*mu_b/const.hbar*1e-9   # rad/(ns T)
half_field = 1/(precession_per_tesla*spin_lifetime)


def hanle_factor(field):
    omega = precession_per_tesla*field
    balance = np.eye(3)/spin_lifetime
    balance[1, 2], balance[2, 1] = omega, -omega
    return np.linalg.solve(balance, [0, 0, 1/spin_lifetime])[2]


for multiple in (0.3, 1.0, 2.0):
    assert np.isclose(hanle_factor(multiple*half_field), 1/(1+multiple**2))

# Size neglected effects, as factors multiplying the ideal Pc
thermal = const.k*temperature/const.e
rho_detect = polarisation(electron_matrix(
    valence_average(thermal/2, split_off)))
mixing_factor = rho_band*rho_detect/0.25
hot_rate_factor = max(1, (excess/(1.5*thermal))**3)
hot_factor = np.exp(-cooling_time/tau_s*hot_rate_factor)
angle_max = np.arcsin(aperture/index)
nodes, weights = np.polynomial.legendre.leggauss(16)
cosines = np.cos(angle_max) + (nodes+1)*(1-np.cos(angle_max))/2
angle_factor = sum(w*emitted_polarisation(rho, theta=np.arccos(c))
                   for c, w in zip(cosines, weights)) / (2*pc)
assert np.isclose(angle_factor, (1+np.cos(angle_max))/2)

# Reabsorption transfers a small part of the old spin to new electrons
new_spin = new_number = 0.0
test_electrons = (I2 + rho*sigma[2])/2
for c, w in zip(nodes, weights):
    for helicity in (1, -1):
        generated = electron_matrix(P32, helicity, np.arccos(c))
        rate = np.trace(test_electrons @ generated).real
        new_spin += w*rate*np.trace(sigma[2] @ generated).real
        new_number += w*rate*np.trace(generated).real
transfer = new_spin/new_number/rho
assert np.isclose(transfer, 1/12)
recycled = radiative_yield*reabsorbed_share
number_steady = tau/(1-recycled)
spin_steady = rho0/(1/tau + 1/tau_s - recycled*transfer/tau)
recycling_factor = spin_steady/number_steady/rho

# Residual hole orientation, represented by missing valence electrons
d = dipole(1)
missing = P32 @ d.conj().T @ d @ P32
missing_m0 = (np.trace(Jz @ missing)/np.trace(missing)).real
generation = electron_density/tau
missing_m = missing_m0*generation*hole_spin_time/hole_density
oriented_holes = P32/4 + missing_m*(P32 @ Jz @ P32)/5
hole_change = emitted_polarisation(rho, oriented_holes) - pc
lifetime_high = tau/(1 + electron_density/hole_density)
injection_factor = emitted_polarisation(
    kinetic_polarisation(lifetime_high, tau_s))/pc
density_states = 2*(mass_c*const.m_e*const.k*temperature
                    / (2*np.pi*const.hbar**2))**1.5*1e-6
assert electron_density/density_states < 0.1
stray_loss = 1 - hanle_factor(stray_field)
corrected_pc = pc*mixing_factor*hot_factor*angle_factor*recycling_factor
wavelength = const.h*const.c/(photon*const.e)*1e9


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Band gap, rough input", gap, "eV")
show("Split-off energy, rough input", split_off, "eV")
show("Pump photon energy", photon, "eV")
show("Pump wavelength", wavelength, "nm")
show("Temperature", temperature, "K")
show("Conduction mass, rough input", mass_c, "electron masses")
print("Luttinger parameters, rough input:", gamma1, gamma2, gamma3)
show("Electron lifetime", tau, "ns")
show("Net-spin relaxation time", tau_s, "ns")
show("Hole density", hole_density, "cm^-3")
show("Excess electron density", electron_density, "cm^-3")
show("Selection-rule strength ratio", strength_ratio)
show("Initial electron polarisation", 100*rho0, "%")
show("Heavy hole only, k along z: electron polarisation",
     100*rho_heavy_axis, "%")
show("Light hole only, k along z: electron polarisation",
     100*rho_light_axis, "%")
show("Heavy band, directional average", 100*rho_single["heavy"], "%")
show("Light band, directional average", 100*rho_single["light"], "%")
show("Steady electron polarisation", 100*rho, "%")
show("Initial luminescence polarisation", 100*pc_initial, "%")
show("Luminescence polarisation after one lifetime", 100*pc_late, "%")
show("Steady luminescence polarisation", 100*pc, "%")
show("Pulse-integrated luminescence polarisation", 100*pc_pulse, "%")
show("If inverse one-way flip rate equals tau", 100*pc_flip_convention, "%")
for ratio in (0.1, 10.0):
    value = emitted_polarisation(kinetic_polarisation(1.0, ratio))
    show(f"Steady polarisation for tau_s/tau = {ratio:g}", 100*value, "%")
show("Combined spin lifetime Ts", spin_lifetime, "ns")
show("Absolute electron g factor, rough input", g_abs)
show("Hanle half-field", 1000*half_field, "mT")
show("Finite-split-off initial electron polarisation", 100*rho_band, "%", 7)
show("Split-off to J=3/2 weight ratio r", mix, digits=3)
show("Mixing deviation ratio on doubling excess energy", mixing_scaling)
show("Mesh 12 to 24 shift", 100*mesh_shift, "percentage points", 3)
show("Relative Pc change from split-off mixing",
     100*(mixing_factor-1), "%", 3)
show("Excess energy / gap, scale of p admixture", 100*excess/gap, "%", 3)
show("Cooling time, rough input", 1000*cooling_time, "ps")
show("Hot spin-rate multiplier, cubic estimate", hot_rate_factor, digits=3)
show("Relative Pc change from hot spin loss", 100*(hot_factor-1), "%", 3)
show("Radiative yield, rough input", 100*radiative_yield, "%")
show("Reabsorbed share of emitted light, rough input",
     100*reabsorbed_share, "%")
show("Relative Pc change from recycling", 100*(recycling_factor-1), "%", 3)
show("Collection numerical aperture", aperture)
show("Refractive index, rough input", index)
show("Relative Pc change from collection angle",
     100*(angle_factor-1), "%", 3)
show("Hole spin time, rough input", 1000*hole_spin_time, "ps")
show("Pc change from hole orientation", 100*hole_change,
     "percentage points", 3)
show("Relative Pc change from injection-dependent lifetime, upper estimate",
     100*(injection_factor-1), "%", 3)
show("Electron density / effective density of states",
     100*electron_density/density_states, "%", 3)
show("Stray transverse field", 1000*stray_field, "mT")
show("Relative Pc loss from stray field", 100*stray_loss, "%", 3)
show("Pc with mixing, hot loss, angle and recycling estimates",
     100*corrected_pc, "%", 4)
print("no test failed")
```

Output:

```
Band gap, rough input: 1.51 eV
Split-off energy, rough input: 0.34 eV
Pump photon energy: 1.53 eV
Pump wavelength: 810.35 nm
Temperature: 77 K
Conduction mass, rough input: 0.067 electron masses
Luttinger parameters, rough input: 7.0 2.1 2.9
Electron lifetime: 1 ns
Net-spin relaxation time: 1 ns
Hole density: 1e+17 cm^-3
Excess electron density: 1e+15 cm^-3
Selection-rule strength ratio: 3
Initial electron polarisation: -50 %
Heavy hole only, k along z: electron polarisation: -100 %
Light hole only, k along z: electron polarisation: 100 %
Heavy band, directional average: -50 %
Light band, directional average: -50 %
Steady electron polarisation: -25 %
Initial luminescence polarisation: 25 %
Luminescence polarisation after one lifetime: 9.197 %
Steady luminescence polarisation: 12.5 %
Pulse-integrated luminescence polarisation: 12.5 %
If inverse one-way flip rate equals tau: 8.3333 %
Steady polarisation for tau_s/tau = 0.1: 2.2727 %
Steady polarisation for tau_s/tau = 10: 22.727 %
Combined spin lifetime Ts: 0.5 ns
Absolute electron g factor, rough input: 0.44
Hanle half-field: 51.688 mT
Finite-split-off initial electron polarisation: -49.98636 %
Split-off to J=3/2 weight ratio r: 0.000182
Mixing deviation ratio on doubling excess energy: 4.0708
Mesh 12 to 24 shift: 2.54e-11 percentage points
Relative Pc change from split-off mixing: -0.028 %
Excess energy / gap, scale of p admixture: 1.32 %
Cooling time, rough input: 5 ps
Hot spin-rate multiplier, cubic estimate: 8.11
Relative Pc change from hot spin loss: -3.98 %
Radiative yield, rough input: 15 %
Reabsorbed share of emitted light, rough input: 50 %
Relative Pc change from recycling: -7.21 %
Collection numerical aperture: 0.5
Refractive index, rough input: 3.6
Relative Pc change from collection angle: -0.485 %
Hole spin time, rough input: 1 ps
Pc change from hole orientation: 0.00122 percentage points
Relative Pc change from injection-dependent lifetime, upper estimate: 0.498 %
Electron density / effective density of states: 1.77 %
Stray transverse field: 0.05 mT
Relative Pc loss from stray field: 9.36e-05 %
Pc with mixing, hot loss, angle and recycling estimates: 11.08 %
no test failed
```
